# Two-beam dynamical diffraction and the Darwin width of Si(111): a program that tests the result

```python
# Two-beam dynamical diffraction, symmetric Bragg case, sigma polarization.
# Result under test: a thick non-absorbing crystal reflects totally when
#     |sin^2(theta) - sin^2(theta_B) + chi_0| < |chi_G|,
# so the plateau has angular width 2|chi_G|/sin(2 theta_B).
# chi_0, chi_G : Fourier components of the susceptibility, chi = -4 pi n/omega^2
# theta_B      : geometric Bragg angle, sin(theta_B) = G/(2k), k = omega/c
# y            : (sin^2(theta) - sin^2(theta_B) + chi_0)/|chi_G|
# kappa        : Bloch wave number measured from G/2, along the depth z
# Atomic units inside; eV, angstrom and arcsec in the printed output.
# The reference is a slice-by-slice solution of the layered wave equation,
# which contains all beams along the surface normal and higher harmonics.
import numpy as np
from scipy import constants as sc
from scipy.optimize import brentq
from pyscf import gto, scf, dft

HARTREE = sc.physical_constants["Hartree energy in eV"][0]
BOHR_M = sc.physical_constants["Bohr radius"][0]
BOHR = BOHR_M * 1e10
C = 1.0 / sc.fine_structure
ARCSEC = np.pi / (180 * 3600)

# ---------- crystal and photon ----------
energy = 8000.0
a_lat = sc.physical_constants["lattice parameter of silicon"][0] / BOHR_M
volume = a_lat**3
d = a_lat / np.sqrt(3)
G = 2 * np.pi / d
omega = energy / HARTREE
k = omega / C
fcc = np.array([[0, 0, 0], [0, .5, .5], [.5, 0, .5], [.5, .5, 0]])
atoms = np.vstack([fcc, fcc + 0.25])

# ---------- form factor of the free silicon atom ----------
mol = gto.M(atom="Si 0 0 0", basis="cc-pvtz", spin=2, verbose=0)
mf = scf.UHF(mol)
mf.max_cycle = 200
mf.kernel()
if not mf.converged:
    mf = mf.newton()
    mf.kernel()
assert mf.converged
grid = dft.gen_grid.Grids(mol)
grid.level = 4
grid.prune = None
grid.build()
ao = dft.numint.eval_ao(mol, grid.coords)
dm = np.asarray(mf.make_rdm1()).sum(axis=0)
rho_w = np.einsum("pi,ij,pj->p", ao, dm, ao) * grid.weights
radius = np.linalg.norm(grid.coords, axis=1)


def form_factor(q):
    """Spherically averaged Fourier transform of the electron density."""
    return float(np.sum(rho_w * np.sinc(q * radius / np.pi)))


f0, fG = form_factor(0.0), form_factor(G)
assert abs(f0 - 14) < 1e-3
# for an s/p atom the mean over three orthogonal axes is the spherical mean
f_direct = np.mean([np.sum(rho_w * np.cos(G * grid.coords[:, i]))
                    for i in range(3)])
assert abs(f_direct - fG) < 5e-3

# ---------- susceptibility components ----------
n_harm = 6
# density coefficients of exp(+i n G z), z = depth, reciprocal vector -nG
dens = np.array([form_factor(n * G) / volume
                 * np.sum(np.exp(2j * np.pi * n * atoms.sum(axis=1)))
                 for n in range(n_harm + 1)])
chi0 = -4 * np.pi * dens[0].real / omega**2
chi_minus = -4 * np.pi * dens[1] / omega**2
chiG = abs(chi_minus)
F_abs = abs(dens[1]) * volume
assert abs(F_abs - 4 * np.sqrt(2) * fG) < 1e-8
# same chi_0 from the classical electron radius in SI units
r_e = sc.physical_constants["classical electron radius"][0]
lam_m = sc.h * sc.c / (energy * sc.e)
chi0_si = -r_e * lam_m**2 * 8 * f0 / (np.pi * volume * BOHR_M**3)
assert abs(chi0_si / chi0 - 1) < 1e-6

# ---------- two-beam formulas ----------
sB2 = (G / (2 * k))**2
theta_B = np.arcsin(np.sqrt(sB2))


def theta_of_y(y):
    return np.arcsin(np.sqrt(sB2 - chi0 + y * chiG))


def root_w(y):
    if abs(y) > 1:
        return np.sign(y) * np.sqrt(y * y - 1)
    return 1j * np.sqrt(1 - y * y)


def r_two_beam(y):
    return -(chiG / chi_minus) * (y - root_w(y))


edge_formula = [(theta_of_y(y) - theta_B) / ARCSEC for y in (-1, 1)]
width_linear = 2 * chiG / np.sin(2 * theta_B) / ARCSEC
shift_linear = -chi0 / np.sin(2 * theta_B) / ARCSEC
decay_length = G / (2 * k**2 * chiG)
theta_c = theta_of_y(0.0)
dE_formula = energy * chiG / np.sin(theta_c)**2

# ---------- reference: slice matrices over one lattice period ----------
n_slice = 400
z_mid = (np.arange(n_slice) + 0.5) * d / n_slice
profile = dens[0].real + 2 * sum(
    (dens[n] * np.exp(1j * n * G * z_mid)).real for n in range(1, n_harm + 1))


def period_matrix(e_ev, theta):
    """Carries (E, E'/k) through one period of the layered crystal."""
    w = e_ev / HARTREE
    p = np.sqrt(np.sin(theta)**2 - 4 * np.pi * profile / w**2)
    phase = (w / C) * p * d / n_slice
    cs, sn = np.cos(phase), np.sin(phase)
    layers = np.array([[cs, sn / p], [-p * sn, cs]]).transpose(2, 0, 1)
    total = np.eye(2)
    for layer in layers:
        total = layer @ total
    return total


def gap_function(e_ev, theta):
    """Positive where Bloch waves decay, negative where they propagate."""
    return -np.trace(period_matrix(e_ev, theta)) / 2 - 1


def bloch_solution(theta):
    """Reflection amplitude and kappa of the half-infinite crystal."""
    m = period_matrix(energy, theta)
    lam, vec = np.linalg.eig(m)
    if abs(np.trace(m)) > 2:
        j = int(np.argmin(abs(lam)))
    else:
        flux = (np.conj(vec[0]) * vec[1]).imag
        j = int(np.argmax(flux))
    u = vec[1, j] / vec[0, j]
    s = np.sin(theta)
    return (1j*s - u) / (1j*s + u), -1j * np.log(complex(-lam[j])) / d


def find_edges(func, points):
    vals = [func(x) for x in points]
    return [brentq(func, points[i], points[i + 1], xtol=1e-9)
            for i in range(len(points) - 1) if vals[i] * vals[i + 1] < 0]


edges = find_edges(lambda x: gap_function(energy, theta_B + x * ARCSEC),
                   np.linspace(-10.03, 20.07, 62))
assert len(edges) == 2
width_num = edges[1] - edges[0]
assert np.allclose(edges, edge_formula, atol=5e-3)
assert abs(width_num / width_linear - 1) < 1e-3
assert abs(np.mean(edges) / shift_linear - 1) < 1e-3
assert 6.5 < width_num < 7.5

e_edges = find_edges(lambda x: gap_function(energy + x, theta_c),
                     np.linspace(-3.03, 3.07, 62))
assert len(e_edges) == 2
dE_num = e_edges[1] - e_edges[0]
assert abs(dE_num / dE_formula - 1) < 1e-3

table = []
kappa_unit = k**2 * chiG / G
for y in (-3.0, -1.2, -0.8, 0.0, 0.8, 1.2, 3.0):
    r_num, kappa_num = bloch_solution(theta_of_y(y))
    assert abs(r_num - r_two_beam(y)) < 2e-3
    assert abs(kappa_num / kappa_unit - root_w(y)) < 2e-3
    table.append((y, abs(r_two_beam(y))**2, abs(r_num)**2))
decay_num = 1 / (2 * bloch_solution(theta_c)[1].imag)
assert abs(decay_num / decay_length - 1) < 1e-3


def half_excess(y):
    return abs(bloch_solution(theta_of_y(y))[0])**2 - 0.5


y_low = brentq(half_excess, -2.0, -1.01)
y_high = brentq(half_excess, 1.01, 2.0)
fwhm_num = (theta_of_y(y_high) - theta_of_y(y_low)) / ARCSEC
fwhm_ratio = 3 / (2 * np.sqrt(2))
assert abs(fwhm_num / (fwhm_ratio * width_linear) - 1) < 1e-3

# ---------- output ----------
print(f"photon energy                        {energy:.1f} eV")
print(f"wavelength                           {2*np.pi/k*BOHR:.5f} angstrom")
print(f"lattice parameter                    {a_lat*BOHR:.5f} angstrom")
print(f"cell volume                          {volume*BOHR**3:.3f} angstrom^3")
print(f"(111) plane spacing d                {d*BOHR:.5f} angstrom")
print(f"G                                    {G/BOHR:.5f} 1/angstrom")
print(f"k                                    {k/BOHR:.5f} 1/angstrom")
print(f"form factor f(0)                     {f0:.4f} electrons")
print(f"form factor f(G), spherical          {fG:.4f} electrons")
print(f"form factor f(G), three-axis mean    {f_direct:.4f} electrons")
print(f"|F_G| per cell                       {F_abs:.3f} electrons")
print(f"chi_0                                {chi0:.4e} (no unit)")
print(f"|chi_G|                              {chiG:.4e} (no unit)")
print(f"sin^2(theta_B)                       {sB2:.6f} (no unit)")
print(f"sin(2 theta_B)                       {np.sin(2*theta_B):.5f} (no unit)")
print(f"Bragg angle theta_B                  {np.degrees(theta_B):.4f} degree")
print(f"lower edge minus theta_B, two-beam   {edge_formula[0]:.4f} arcsec")
print(f"lower edge minus theta_B, slices     {edges[0]:.4f} arcsec")
print(f"upper edge minus theta_B, two-beam   {edge_formula[1]:.4f} arcsec")
print(f"upper edge minus theta_B, slices     {edges[1]:.4f} arcsec")
print(f"centre shift -chi_0/sin(2 theta_B)   {shift_linear:.4f} arcsec")
print(f"Darwin width 2|chi_G|/sin(2 theta_B) {width_linear:.4f} arcsec")
print(f"Darwin width, same in microradian    "
      f"{width_linear*ARCSEC*1e6:.3f} microradian")
print(f"Darwin width, slices                 {width_num:.4f} arcsec")
print(f"ratio FWHM/plateau, two-beam         {fwhm_ratio:.5f} (no unit)")
print(f"FWHM, two-beam                       "
      f"{fwhm_ratio*width_linear:.4f} arcsec")
print(f"FWHM, slices                         {fwhm_num:.4f} arcsec")
print(f"intensity decay length, two-beam     "
      f"{decay_length*BOHR:.1f} angstrom")
print(f"intensity decay length, slices       {decay_num*BOHR:.1f} angstrom")
print(f"decay length / plane spacing         {decay_length/d:.0f} planes")
print(f"energy width at fixed angle, formula {dE_formula:.4f} eV")
print(f"energy width at fixed angle, slices  {dE_num:.4f} eV")
print("reflectivity (no unit): y, two-beam R, slices R")
for y, r2, rn in table:
    print(f"  {y:5.1f}  {r2:.5f}  {rn:.5f}")
print("all assertions hold")
```

Printed output:

```
photon energy                        8000.0 eV
wavelength                           1.54980 angstrom
lattice parameter                    5.43102 angstrom
cell volume                          160.193 angstrom^3
(111) plane spacing d                3.13560 angstrom
G                                    2.00382 1/angstrom
k                                    4.05418 1/angstrom
form factor f(0)                     14.0000 electrons
form factor f(G), spherical          10.5478 electrons
form factor f(G), three-axis mean    10.5486 electrons
|F_G| per cell                       59.667 electrons
chi_0                                -1.5063e-05 (no unit)
|chi_G|                              8.0247e-06 (no unit)
sin^2(theta_B)                       0.061073 (no unit)
sin(2 theta_B)                       0.47893 (no unit)
Bragg angle theta_B                  14.3077 degree
lower edge minus theta_B, two-beam   3.0311 arcsec
lower edge minus theta_B, slices     3.0311 arcsec
upper edge minus theta_B, two-beam   9.9425 arcsec
upper edge minus theta_B, slices     9.9423 arcsec
centre shift -chi_0/sin(2 theta_B)   6.4873 arcsec
Darwin width 2|chi_G|/sin(2 theta_B) 6.9121 arcsec
Darwin width, same in microradian    33.511 microradian
Darwin width, slices                 6.9112 arcsec
ratio FWHM/plateau, two-beam         1.06066 (no unit)
FWHM, two-beam                       7.3314 arcsec
FWHM, slices                         7.3305 arcsec
intensity decay length, two-beam     7596.2 angstrom
intensity decay length, slices       7596.3 angstrom
decay length / plane spacing         2423 planes
energy width at fixed angle, formula 1.0509 eV
energy width at fixed angle, slices  1.0509 eV
reflectivity (no unit): y, two-beam R, slices R
   -3.0  0.02944  0.02943
   -1.2  0.28802  0.28800
   -0.8  1.00000  1.00000
    0.0  1.00000  1.00000
    0.8  1.00000  1.00000
    1.2  0.28802  0.28801
    3.0  0.02944  0.02945
all assertions hold
```
